# Molar expansion and the volume of a plug-flow reactor: a program that tests the result

```python
"""Plug-flow volume for A -> two gas molecules, first order, constant T and P.

Result under test, for a feed of pure A:
    k V / v0 = 2 ln(1/(1-X)) - X       with molar expansion
    k V0 / v0 = ln(1/(1-X))            without molar expansion
so that V/V0 = 2 - 1/(2 ln 2) = 1.28 at X = 1/2.
k: rate constant, V: reactor volume, v0: inlet volume flow at reactor T and P,
X: converted fraction of A.  With a mole fraction y0 of A in an inert gas,
    V/V0 = 1 + y0 (1 - X/ln(1/(1-X))).
The tests integrate the molar flows of all species along the reactor.
The example is a tube that cracks [2.2]paracyclophane into two p-xylylenes.
Its k is chosen for illustration.  With the activation energy used here, a
prefactor usual for bond fission would make k larger by orders of magnitude,
so the volumes and lengths printed are not those of a real cracking furnace.
SI units inside; engineering units in the printout.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

R_GAS, K_B = const.R, const.k


def reactor(k, T, P, v0, y0, n_products, X_stop=1.0, V_end=None):
    """Integrate molar flows; return volume, residence time, conversion."""
    F_total = P * v0 / (R_GAS * T)
    F_A0 = y0 * F_total
    F_inert = F_total - F_A0

    def balances(V, state):
        F_A, F_prod, time = state
        flow = (F_A + F_prod + F_inert) * R_GAS * T / P
        rate = k * F_A / flow
        return [-rate, n_products * rate, 1.0 / flow]

    def reached(V, state):
        return state[0] / F_A0 - (1.0 - X_stop)
    reached.terminal = True

    end = 15.0 * v0 / k if V_end is None else V_end
    sol = solve_ivp(balances, (0.0, end), [F_A0, 0.0, 0.0], method="DOP853",
                    events=reached, rtol=1e-10,
                    atol=[1e-12 * F_A0, 1e-12 * F_A0, 1e-12 / k])
    assert sol.success
    return sol.t[-1], sol.y[2, -1], 1.0 - sol.y[0, -1] / F_A0


def volume_law(X):
    """Derived k V / v0 for pure A with expansion."""
    return -2.0 * np.log(1.0 - X) - X


# ---------------- inputs of the example (rough or round) ----------------
T = 950.0                     # K, furnace
P = 0.5 * const.torr          # Pa
sccm = 10.0                   # standard cm3/min at 273.15 K and 1 atm
k = 5.0                       # 1/s, chosen value
radius = 0.01                 # m
T_feed = 430.0                # K, vapour from the sublimer
E_act = 200e3                 # J/mol, rough
heat = 170e3                  # J/mol, rough, endothermic
c_p = 550.0                   # J/(mol K), rough, hot dimer vapour
d_dimer, d_mono = 0.8e-9, 0.6e-9   # m, rough hard-sphere diameters
M_dimer = (16 * 12.011 + 16 * 1.008) * 1e-3   # kg/mol, C16H16
area = np.pi * radius**2
v0 = sccm * 1e-6 / 60.0 * const.atm / P * T / 273.15
u0 = v0 / area
c0 = P / (R_GAS * T)

# ---------------- main result against the molar balances ----------------
V, t_exp, _ = reactor(k, T, P, v0, 1.0, 2, X_stop=0.5)
V0, t_no, _ = reactor(k, T, P, v0, 1.0, 1, X_stop=0.5)
ratio = V / V0
assert abs(k * V / v0 - volume_law(0.5)) < 1e-7
assert abs(k * V0 / v0 - np.log(2.0)) < 1e-7
assert abs(ratio - (2.0 - 0.5 / np.log(2.0))) < 1e-7
assert round(100.0 * (ratio - 1.0)) == 28
# The gas spends the same time in both reactors.
assert abs(k * t_exp - np.log(2.0)) < 1e-7
assert abs(k * t_no - np.log(2.0)) < 1e-7
# Volume swept by the accelerating gas during that time.
swept = quad(lambda t: v0 * (2.0 - np.exp(-k * t)), 0.0, t_exp)[0]
assert abs(swept / V - 1.0) < 1e-7
# The ratio does not depend on the operating conditions.
other = [reactor(0.3, 600.0, 2e4, 1e-5, 1.0, n, X_stop=0.5)[0] for n in (2, 1)]
assert abs(other[0] / other[1] - ratio) < 1e-7

# Other conversions and diluted feeds.
excess = {}
for X in (0.1, 0.5, 0.9, 0.99):
    for y0 in (1.0, 0.1):
        pair = [reactor(k, T, P, v0, y0, n, X_stop=X)[0] for n in (2, 1)]
        excess[X, y0] = pair[0] / pair[1] - 1.0
        law = y0 * (1.0 + X / np.log(1.0 - X))
        assert abs(excess[X, y0] - law) < 1e-6

# Conversion reached if the volume is chosen without expansion.
X_short = reactor(k, T, P, v0, 1.0, 2, V_end=V0)[2]
X_root = brentq(lambda X: volume_law(X) - np.log(2.0), 0.01, 0.9)
assert abs(X_short - X_root) < 1e-7

# ---------------- transport from hard-sphere kinetic theory ----------------
m_dimer = M_dimer / const.N_A
m_red = m_dimer / 3.0         # reduced mass of a dimer and a half-dimer
density = P / (K_B * T)
d_mix = 0.5 * (d_dimer + d_mono)
D = 3.0 / (8.0 * density * d_mix**2) * np.sqrt(K_B * T / (2 * np.pi * m_red))
viscosity = 5.0 / (16.0 * d_dimer**2) * np.sqrt(m_dimer * K_B * T / np.pi)
conductivity = viscosity / M_dimer * (c_p + 1.25 * R_GAS)   # Eucken estimate
knudsen = 1.0 / (np.sqrt(2.0) * np.pi * d_dimer**2 * density) / (2 * radius)
reynolds = c0 * M_dimer * u0 * 2 * radius / viscosity


# ---------------- neglected effects, as extra volume ----------------
def dispersed_volume(delta):
    """k V / v0 at half conversion with axial dispersion delta = k D / u0^2.

    a: flux of A over inlet flux, y: mole fraction of A.  The total flux is
    2 - a.  Integration runs from the outlet (dy/dz = 0) to the inlet (a = 1).
    """
    def backward(s, state):
        a, y = state
        return [y, -((2.0 - a) * y - a) / delta]

    def inlet(s, state):
        return state[0] - 1.0
    inlet.terminal = True
    sol = solve_ivp(backward, (0.0, 10.0), [0.5, 1.0 / 3.0], method="Radau",
                    events=inlet, rtol=1e-8, atol=1e-10)
    assert sol.success and sol.status == 1
    return sol.t[-1]


assert abs(dispersed_volume(1e-5) - volume_law(0.5)) < 1e-4
D_taylor = (1.5 * u0 * radius)**2 / (48.0 * D)    # at the outlet velocity
extra_disp = dispersed_volume(k * (D + D_taylor) / u0**2) / volume_law(0.5) - 1


def tube_with_drop(z, state):
    X, p = state
    velocity = u0 * (1.0 + X) * P / p
    return [k * (1.0 - X) / velocity,
            -8.0 * viscosity * velocity / radius**2]


def half_converted(z, state):
    return state[0] - 0.5


half_converted.terminal = True
drop = solve_ivp(tube_with_drop, (0.0, 5.0 * V / area), [0.0, P],
                 events=half_converted, rtol=1e-9, atol=1e-10)
assert drop.status == 1
extra_drop = drop.t[-1] * area / V - 1.0
p_loss = 1.0 - drop.y[1, -1] / P

# Cross-section mean of the cooling below the wall by the reaction, for gas
# already heated to about the wall temperature; largest before any conversion.
cooling = k * c0 * heat * radius**2 / (8.0 * conductivity)


def slowed(X):
    y = (1.0 - X) / (1.0 + X)
    T_gas = T - cooling * y
    return np.exp(E_act / R_GAS * (1.0 / T_gas - 1.0 / T)) / y


extra_cool = quad(slowed, 0.0, 0.5)[0] / volume_law(0.5) - 1.0

# Cold entry: laminar heating with Nusselt number 3.66.
heat_length = c0 * u0 * c_p * radius**2 / (3.66 * conductivity)


def lost_rate(z):
    T_gas = T - (T - T_feed) * np.exp(-z / heat_length)
    return 1.0 - T / T_gas * np.exp(-E_act / R_GAS * (1 / T_gas - 1 / T))


dead_length = quad(lost_rate, 0.0, 25.0 * heat_length, limit=200)[0]
extra_entry = dead_length * area / V
extra_sum = extra_disp + extra_drop + extra_cool + extra_entry
assert extra_sum < ratio - 1.0


def quotient(X):
    """Reaction quotient over pressure, from the two mole fractions."""
    return (2 * X / (1 + X))**2 / ((1 - X) / (1 + X))


# Reverse over forward rate at X = 1/2 if equilibrium permits X = 0.99.
reverse_bound = quotient(0.5) / quotient(0.99)
k_hotter = np.exp(E_act / R_GAS * (1.0 / T - 1.0 / (T + 10.0))) - 1.0

# ---------------- printout ----------------
print("RESULT AT HALF CONVERSION (integrated balances)")
print(f"k V/v0 with expansion: {k * V / v0:.4f}")
print(f"k V0/v0 without expansion: {k * V0 / v0:.4f}")
print(f"volume ratio V/V0: {ratio:.4f}")
print(f"extra volume: {100 * (ratio - 1):.1f} %")
for X in (0.1, 0.9, 0.99):
    print(f"extra volume at X = {X}: {100 * excess[X, 1.0]:.1f} %")
print(f"extra volume, X = 0.5, 10 % A in inert: {100 * excess[0.5, 0.1]:.2f} %")
print(f"conversion reached in V0: {X_short:.4f}")
print("EXAMPLE: INPUTS")
print(f"temperature: {T:.0f} K")
print(f"pressure: {P / const.torr:.2f} Torr")
print(f"feed: {sccm:.0f} sccm")
print(f"rate constant: {k:.1f} 1/s")
print(f"tube radius: {100 * radius:.1f} cm")
print(f"feed temperature: {T_feed:.0f} K")
print(f"activation energy (rough): {E_act / 1e3:.0f} kJ/mol")
print(f"reaction heat (rough): {heat / 1e3:.0f} kJ/mol")
print(f"heat capacity (rough): {c_p:.0f} J/(mol K)")
print(f"dimer, monomer diameter: {d_dimer * 1e9:.1f}, {d_mono * 1e9:.1f} nm")
print("EXAMPLE: RESULTS")
print(f"feed mass: {c0 * v0 * M_dimer * 6e4:.3f} g/min")
print(f"inlet flow v0: {v0 * 1e6:.1f} cm3/s")
print(f"outlet flow at X = 0.5: {1.5 * v0 * 1e6:.1f} cm3/s")
print(f"inlet velocity: {u0 * 100:.1f} cm/s")
print(f"volume with expansion: {V * 1e6:.1f} cm3")
print(f"volume without expansion: {V0 * 1e6:.1f} cm3")
print(f"difference: {(V - V0) * 1e6:.1f} cm3")
print(f"length with expansion: {V / area * 100:.1f} cm")
print(f"length without expansion: {V0 / area * 100:.1f} cm")
print(f"residence time, with expansion: {t_exp:.4f} s")
print(f"residence time, without expansion: {t_no:.4f} s")
print(f"space time V/v0, with expansion: {V / v0:.4f} s")
print("NEGLECTED EFFECTS (estimates)")
print(f"diffusion coefficient: {D * 1e4:.0f} cm2/s")
print(f"Taylor dispersion: {D_taylor * 1e4:.0f} cm2/s")
print(f"viscosity: {viscosity * 1e6:.1f} uPa s")
print(f"thermal conductivity: {conductivity:.3f} W/(m K)")
print(f"Reynolds number: {reynolds:.1f}")
print(f"Knudsen number (path/diameter): {knudsen:.4f}")
print(f"pressure loss: {100 * p_loss:.1f} %")
print(f"mean reaction cooling, heated unreacted gas: {cooling:.1f} K")
print(f"dead entry length: {100 * dead_length:.1f} cm")
print(f"extra volume, axial dispersion: {100 * extra_disp:.1f} %")
print(f"extra volume, pressure loss: {100 * extra_drop:.1f} %")
print(f"extra volume, reaction cooling: {100 * extra_cool:.1f} %")
print(f"extra volume, cold entry: {100 * extra_entry:.1f} %")
print(f"sum of these four: {100 * extra_sum:.1f} %")
print(f"reverse/forward rate, upper bound: {100 * reverse_bound:.2f} %")
print(f"rise of k for 10 K more: {100 * k_hotter:.0f} %")
print("tests ok")
```

Running it gives:

```
RESULT AT HALF CONVERSION (integrated balances)
k V/v0 with expansion: 0.8863
k V0/v0 without expansion: 0.6931
volume ratio V/V0: 1.2787
extra volume: 27.9 %
extra volume at X = 0.1: 5.1 %
extra volume at X = 0.9: 60.9 %
extra volume at X = 0.99: 78.5 %
extra volume, X = 0.5, 10 % A in inert: 2.79 %
conversion reached in V0: 0.4296
EXAMPLE: INPUTS
temperature: 950 K
pressure: 0.50 Torr
feed: 10 sccm
rate constant: 5.0 1/s
tube radius: 1.0 cm
feed temperature: 430 K
activation energy (rough): 200 kJ/mol
reaction heat (rough): 170 kJ/mol
heat capacity (rough): 550 J/(mol K)
dimer, monomer diameter: 0.8, 0.6 nm
EXAMPLE: RESULTS
feed mass: 0.093 g/min
inlet flow v0: 881.1 cm3/s
outlet flow at X = 0.5: 1321.6 cm3/s
inlet velocity: 280.5 cm/s
volume with expansion: 156.2 cm3
volume without expansion: 122.1 cm3
difference: 34.0 cm3
length with expansion: 49.7 cm
length without expansion: 38.9 cm
residence time, with expansion: 0.1386 s
residence time, without expansion: 0.1386 s
space time V/v0, with expansion: 0.1773 s
NEGLECTED EFFECTS (estimates)
diffusion coefficient: 203 cm2/s
Taylor dispersion: 18 cm2/s
viscosity: 18.6 uPa s
thermal conductivity: 0.050 W/(m K)
Reynolds number: 5.3
Knudsen number (path/diameter): 0.0035
pressure loss: 4.2 %
mean reaction cooling, heated unreacted gas: 1.8 K
dead entry length: 2.3 cm
extra volume, axial dispersion: 1.3 %
extra volume, pressure loss: 2.0 %
extra volume, reaction cooling: 2.7 %
extra volume, cold entry: 4.6 %
sum of these four: 10.7 %
reverse/forward rate, upper bound: 0.68 %
rise of k for 10 K more: 30 %
tests ok
```
